# Appendix: the CCSD one- and two-particle densities from the Lagrangian

## What goes wrong without the densities

The CCSD energy is not stationary with respect to its amplitudes. A program that wants the analytic derivative of the energy with respect to a nuclear coordinate or a field, and has no densities, must solve a linear system of the size of the amplitude equations once for every perturbation. The densities of the Lagrangian replace all of these by one linear system and a contraction with derivative integrals. Two mistakes are possible when such densities are checked. The first is to expect the two-particle density alone to return the correlation energy. For H$_2$ in the example below that contraction gives $-0.06076$ hartree while the correlation energy is $-0.02492$ hartree, and the difference is a one-particle term with the Fock matrix. The second is to accept the densities once the energy is reproduced. That test is passed with the multipliers set to zero or to random numbers, so it can be passed by densities that are not energy derivatives at all. The true statement is

$$E_{\rm corr}=\sum_{pq} f_{pq}D_{pq}+\tfrac14\sum_{pqrs} v_{pqrs}\Gamma_{pqrs}\qquad(1)$$

for converged amplitudes and any multipliers, while $D=\partial E/\partial f$ and $\Gamma=\partial E/\partial v$ hold only when the multipliers solve their own equation.

## Conventions

Hartree atomic units are used. The orthonormal spin orbitals are fixed; $i,j,k,l,m,n$ are occupied in the reference determinant $|0\rangle$, $a,\dots,f$ are virtual, and $p,q,r,s$ are general. Repeated indices are summed over their full range. The symbol $p^\dagger$ creates and $p$ annihilates an electron in orbital $p$. The operators $a^\dagger$ and $i$ are quasi-creators; $a$ and $i^\dagger$ are quasi-annihilators and give zero on $|0\rangle$. Braces denote normal order: all quasi-creators are moved to the left with the sign of the permutation, and no anticommutator is kept. $P(ij)X=X-X(i\leftrightarrow j)$. With $v_{pqrs}=\langle pq\|rs\rangle$, antisymmetric in $pq$ and in $rs$,

$$H_N=H-\langle0|H|0\rangle=f_{pq}\{p^\dagger q\}+\tfrac14v_{pqrs}\{p^\dagger q^\dagger sr\},$$

$$T=t_i^a\,a^\dagger i+\tfrac14t_{ij}^{ab}\,a^\dagger b^\dagger ji,\qquad \Lambda=\lambda^i_a\,i^\dagger a+\tfrac14\lambda^{ij}_{ab}\,i^\dagger j^\dagger ba .$$

The arrays $f$ and $v$ are treated as independent variables, and no Hermiticity is assumed: $v_{pqrs}$ and $v_{rspq}$ are separate variables. The orbitals need not be canonical, and $f_{ia}$ need not vanish.

The independent two-electron variables are the $v_{pqrs}$ with $p<q$, $r<s$. Changing one of them changes four entries of the array, with signs $+,-,-,+$. If a function contains an unrestricted sum $v_{pqrs}Q_{pqrs}$ with $Q$ of no particular symmetry, its derivative with respect to that variable is therefore

$$\Gamma_{pqrs}=P(pq)P(rs)\,Q_{pqrs}.\qquad(2)$$

This $\Gamma$ is antisymmetric, and $\tfrac14v\cdot\Gamma=v\cdot Q$ because each of the four terms equals $v\cdot Q$ after relabelling. Rule (2) supplies every numerical factor below.

## The Lagrangian

Let $\tau_\mu$ run over $a^\dagger i$ and $a^\dagger b^\dagger ji$ with $a<b$, $i<j$, so that $T=t_\mu\tau_\mu$ and $\Lambda=\lambda_\mu\tau_\mu^\dagger$. With $\bar H=e^{-T}H_Ne^{T}$, the energy function is $E(t)=\langle0|\bar H|0\rangle$ and the residuals are $R_\mu=\langle0|\tau_\mu^\dagger\bar H|0\rangle$. The Lagrangian is

$$L=\langle0|(1+\Lambda)\bar H|0\rangle=E(t)+\lambda_\mu R_\mu .$$

Its derivative with respect to $\lambda_\mu$ is $R_\mu$, which vanishes for CCSD amplitudes. All $\tau_\nu$ are even strings of quasi-creators and commute with each other, so $\partial e^{\pm T}/\partial t_\nu=\pm\tau_\nu e^{\pm T}$ and

$$\frac{\partial L}{\partial t_\nu}=\langle0|(1+\Lambda)[\bar H,\tau_\nu]|0\rangle=\eta_\nu+\lambda_\mu A_{\mu\nu},$$

with $\eta_\nu=\partial E/\partial t_\nu$ and the Jacobian $A_{\mu\nu}=\partial R_\mu/\partial t_\nu$. Setting this to zero is the $\Lambda$ equation. Let the integrals depend on a parameter $\epsilon$. Along the CCSD solution $R=0$, so $E_{\rm corr}(\epsilon)=L(\epsilon)$, and

$$\frac{dE_{\rm corr}}{d\epsilon}=\frac{\partial L}{\partial\epsilon}+\frac{\partial L}{\partial\lambda_\mu}\frac{d\lambda_\mu}{d\epsilon}+\frac{\partial L}{\partial t_\nu}\frac{dt_\nu}{d\epsilon}.$$

The second term vanishes because $R=0$. The third vanishes only if $\Lambda$ solves its equation. The densities are defined as $D_{pq}=\partial L/\partial f_{pq}$ and $\Gamma_{pqrs}=\partial L/\partial v_{pqrs}$ at fixed $t,\lambda$. Since $L$ is linear in the integrals, they equal $\langle\{p^\dagger q\}\rangle$ and $\langle\{p^\dagger q^\dagger sr\}\rangle$, where $\langle X\rangle=\langle0|(1+\Lambda)e^{-T}Xe^T|0\rangle$. The first index pair of $\Gamma$ belongs to creators and the second to annihilators.

## Absorbing the singles into the integrals

$T_1$ and $T_2$ commute, so $\bar H=e^{-T_2}\,(e^{-T_1}H_Ne^{T_1})\,e^{T_2}$. For one operator, $e^{-T_1}Xe^{T_1}=X+[X,T_1]+\dots$. Quasi-creators commute with $T_1$. For the others,

$$[i^\dagger,a^\dagger m]=-a^\dagger(i^\dagger m+m\,i^\dagger)=-\delta_{im}a^\dagger,\qquad [a,e^\dagger i]=(a\,e^\dagger+e^\dagger a)\,i=\delta_{ae}\,i .$$

The results are quasi-creators, so the series stops:

$$\hat i^\dagger=i^\dagger-t_i^a a^\dagger,\quad \hat a^\dagger=a^\dagger,\quad \hat a=a+t_i^a\,i,\quad \hat i=i .$$

In matrix form $\hat p^\dagger=X_{pp'}p'^\dagger$ and $\hat p=Y_{pp'}p'$, where $X$ and $Y$ are unit matrices except for $X_{ia}=-t_i^a$ and $Y_{ai}=t_i^a$.

Normal order is not preserved by this substitution. Define $(A\wedge B)_{pqrs}=A_{pr}B_{qs}-A_{ps}B_{qr}$, and let $n$ be the projector on occupied orbitals, $n_{ij}=\delta_{ij}$ and zero otherwise. In $p^\dagger q^\dagger sr$ the only operators out of order with a non-zero anticommutator are an occupied creator standing left of an occupied annihilator, and $i^\dagger j=\delta_{ij}-ji^\dagger$ repairs each such pair. Writing $\{E\}_{pq}=\{p^\dagger q\}$, this gives $p^\dagger q=\{E\}_{pq}+n_{pq}$ and

$$p^\dagger q^\dagger sr=\{p^\dagger q^\dagger sr\}+(n\wedge\{E\}+\{E\}\wedge n+n\wedge n)_{pqrs}.\qquad(3)$$

The signs are those of the permutation that makes the contracted pair adjacent: $q^\dagger s$ is adjacent, the pair $p^\dagger,r$ encloses two operators, and the pairs $p^\dagger,s$ and $q^\dagger,r$ each enclose one. Substituting $\{E\}=E-n$, with $E_{pq}=p^\dagger q$, inverts (3):

$$\{p^\dagger q^\dagger sr\}=p^\dagger q^\dagger sr-n\wedge E-E\wedge n+n\wedge n .$$

The plain products transform by putting hats on the operators. Equation (3) is linear in each operator, so it holds for hatted operators with $n$ replaced by $N=XnY^T$. The occupied columns of $X$ are those of the unit matrix, and $Y_{ai}=t_i^a$, so $N=n+\kappa$ with $\kappa_{ia}=t_i^a$ and all other elements of $\kappa$ zero. Then $\hat E=\{\hat E\}+N$, and

$$e^{-T_1}\{p^\dagger q^\dagger sr\}e^{T_1}=\{\hat p^\dagger\hat q^\dagger\hat s\hat r\}+(N-n)\wedge\{\hat E\}+\{\hat E\}\wedge(N-n)+(N\wedge N-n\wedge N-N\wedge n+n\wedge n).$$

The last bracket is $(N-n)\wedge(N-n)=\kappa\wedge\kappa$. Likewise $e^{-T_1}\{p^\dagger q\}e^{T_1}=\{\hat E\}_{pq}+\kappa_{pq}$. Contracted with $\tfrac14v$, the four single-contraction terms are equal by antisymmetry and sum to $v_{pqrs}\kappa_{pr}\{\hat E\}_{qs}$, and the two double contractions sum to $\tfrac12v_{pqrs}\kappa_{pr}\kappa_{qs}$. Therefore $e^{-T_1}H_Ne^{T_1}=E_0+F_{pq}\{p^\dagger q\}+\tfrac14W_{pqrs}\{p^\dagger q^\dagger sr\}$ with

$$W_{p'q'r's'}=v_{pqrs}X_{pp'}X_{qq'}Y_{rr'}Y_{ss'},\qquad F=X^T(f+u)Y,\qquad u_{qs}=v_{mqes}t_m^e,$$

$$E_0=f_{ia}t_i^a+\tfrac12v_{ijab}t_i^at_j^b.\qquad(4)$$

$F$ and $W$ are not Hermitian even when $f$ and $v$ are.

## The Lagrangian in the dressed integrals

The same method handles $T_2=\tfrac14t_{kl}^{cd}c^\dagger d^\dagger lk$. From $[e,c^\dagger d^\dagger]=\delta_{ec}d^\dagger-\delta_{ed}c^\dagger$ and $[m^\dagger,lk]=\delta_{ml}k-\delta_{mk}l$, with the antisymmetry of $t$ making the two terms equal in each case,

$$\bar e=e+A_e,\quad A_e=\tfrac12t_{kl}^{ed}\,d^\dagger lk,\qquad \bar m^\dagger=m^\dagger+B_m,\quad B_m=-\tfrac12t_{mk}^{cd}\,c^\dagger d^\dagger k .$$

$A$ and $B$ contain only quasi-creators, so these series also stop, and quasi-creators are unchanged. Since $e^{-T_2}(\cdots)e^{T_2}$ of a product is the product of the transformed factors, each normal-ordered string is evaluated by barring its quasi-annihilators and acting on $|0\rangle$. Five brackets are needed, with $[X,Y]_+=XY+YX$:

$$S_{ef}\equiv[f,A_e]_+=\tfrac12t_{kl}^{ef}\,lk,$$

$$[m^\dagger,S_{ef}]=\tfrac12(t_{km}^{ef}k-t_{ml}^{ef}l)=t_{km}^{ef}\,k,$$

$$C_{me}\equiv[m^\dagger,A_e]_+=-\tfrac12t_{kl}^{ed}d^\dagger[m^\dagger,lk]=t_{ml}^{ed}\,d^\dagger l,$$

$$[m^\dagger,C_{ne}]=-t_{nl}^{ed}d^\dagger[m^\dagger,l]_+=t_{mn}^{ed}\,d^\dagger,$$

$$[m^\dagger,B_n]_+=-\tfrac12t_{nk}^{cd}c^\dagger d^\dagger\delta_{mk}=\tfrac12t_{mn}^{cd}\,c^\dagger d^\dagger .$$

The bra $\langle0|(1+\Lambda)$ sees only terms with zero, two or four quasi-creators. From $\langle0|i^\dagger a\,c^\dagger k|0\rangle=\delta_{ac}\delta_{ik}$ and $\langle0|i^\dagger j^\dagger ba\,c^\dagger d^\dagger lk|0\rangle=(\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc})(\delta_{ik}\delta_{jl}-\delta_{il}\delta_{jk})$, it replaces $c^\dagger k$ by $\lambda^k_c$ and $c^\dagger d^\dagger lk$ by $\lambda^{kl}_{cd}$, the factor $\tfrac14$ being cancelled by four equal terms. Three intermediates appear:

$$x_{ij}=\tfrac12t_{in}^{ef}\lambda^{jn}_{ef},\qquad y_{ab}=\tfrac12\lambda^{mn}_{ae}t_{mn}^{be},\qquad V_{iabj}=\lambda^{mj}_{ea}t_{mi}^{eb}.$$

An arrow below means: drop terms with six or more quasi-creators and apply the bra.

For the one-particle strings:

- $F_{ai}$: $a^\dagger i\to\lambda^i_a$.
- $F_{me}$: $\bar m^\dagger\bar e|0\rangle=(m^\dagger+B_m)A_e|0\rangle\to C_{me}\to\lambda^l_dt_{ml}^{ed}$.
- $F_{be}$: $b^\dagger A_e=\tfrac12t_{kl}^{ed}b^\dagger d^\dagger lk\to\tfrac12\lambda^{kl}_{bd}t_{kl}^{ed}=y_{be}$.
- $F_{mj}$: $\{m^\dagger j\}=-jm^\dagger$, and $-jB_m=\tfrac12t_{mk}^{cd}c^\dagger d^\dagger jk\to\tfrac12t_{mk}^{cd}\lambda^{kj}_{cd}=-x_{mj}$.

For the two-particle strings $\{p^\dagger q^\dagger sr\}$ that multiply $W_{pqrs}$:

- $W_{abij}$: $a^\dagger b^\dagger ji\to\lambda^{ij}_{ab}$.
- $W_{mnij}$: the normal order is $+ji\,m^\dagger n^\dagger$, and $ji\,[m^\dagger,B_n]_+=\tfrac12t_{mn}^{cd}c^\dagger d^\dagger ji\to\tfrac12t_{mn}^{cd}\lambda^{ij}_{cd}$.
- $W_{abef}$: $a^\dagger b^\dagger\bar f\bar e|0\rangle\to a^\dagger b^\dagger S_{ef}\to\tfrac12\lambda^{kl}_{ab}t_{kl}^{ef}$.
- $W_{mbej}$: $\{m^\dagger b^\dagger je\}=+b^\dagger j\,m^\dagger e$, and $b^\dagger jC_{me}=-t_{ml}^{ed}b^\dagger d^\dagger jl\to-t_{ml}^{ed}\lambda^{lj}_{bd}=\lambda^{lj}_{db}t_{lm}^{de}=V_{mbej}$.
- $W_{amef}$: $a^\dagger\bar m^\dagger\bar f\bar e|0\rangle\to a^\dagger[m^\dagger,S_{ef}]=t_{km}^{ef}a^\dagger k\to\lambda^k_at_{km}^{ef}$.
- $W_{mnie}$: $\{m^\dagger n^\dagger ei\}=-i\,m^\dagger n^\dagger e$, and $-i\,[m^\dagger,C_{ne}]=t_{mn}^{ed}d^\dagger i\to\lambda^i_dt_{mn}^{ed}=-\lambda^i_dt_{mn}^{de}$.
- $W_{abci}$ and $W_{iajk}$: three quasi-creators multiply $A_c$ or $B_i$, which gives six, so the result is zero.

The string $\bar m^\dagger\bar n^\dagger\bar f\bar e|0\rangle$ of $W_{mnef}$ takes three stages. First, $\bar f\bar e|0\rangle=(S_{ef}+A_fA_e)|0\rangle$. Second, applying $\bar n^\dagger$ gives $(t_{kn}^{ef}k+B_nS_{ef}+C_{nf}A_e-C_{ne}A_f+B_nA_fA_e)|0\rangle$; the minus sign arises when $n^\dagger$ passes the odd operator $A_f$, and $C_{ne}$, being even and made of quasi-creators, commutes with $A_f$. Third, $\bar m^\dagger$ is applied. The scalar is $m^\dagger k\,t_{kn}^{ef}\to t_{mn}^{ef}$. There is no term with two quasi-creators. The terms with four are

$$B_m\,t_{kn}^{ef}k-B_n\,t_{km}^{ef}k+\tfrac12t_{mn}^{cd}c^\dagger d^\dagger S_{ef}+t_{mn}^{fd}d^\dagger A_e-t_{mn}^{ed}d^\dagger A_f+C_{nf}C_{me}-C_{ne}C_{mf}.$$

The first gives $-\tfrac12t_{ml}^{cd}\lambda^{kl}_{cd}t_{kn}^{ef}=-x_{mk}t_{kn}^{ef}$, and the second is its $m\leftrightarrow n$ partner. The third gives $\tfrac14t_{mn}^{cd}\lambda^{kl}_{cd}t_{kl}^{ef}$. The fourth gives $t_{mn}^{fd}\cdot\tfrac12\lambda^{kl}_{dc}t_{kl}^{ec}=-y_{de}t_{mn}^{df}$, and the fifth is its $e\leftrightarrow f$ partner. In the sixth, $d^\dagger l\,c^\dagger k=c^\dagger d^\dagger lk$ after two exchanges, which gives $Z_{mnef}=\lambda^{kl}_{cd}t_{mk}^{ec}t_{nl}^{fd}=V_{mdel}t_{ln}^{df}$. $Z$ is unchanged when $m\leftrightarrow n$ and $e\leftrightarrow f$ are exchanged together, so $P(ef)Z=P(mn)Z$.

In $\tfrac14W_{pqrs}\{\dots\}$ a pair with one occupied and one virtual index occurs in two orders that contribute equally. The weights are thus $\tfrac14$ for no mixed pair, $\tfrac12$ for one and $1$ for two. Using $W\cdot P(mn)Q=2W\cdot Q$,

$$L=E_0+F_{ai}\lambda^i_a+F_{me}\lambda^i_at_{im}^{ae}+F_{be}y_{be}-F_{mj}x_{mj}+\tfrac14W_{abij}\lambda^{ij}_{ab}+\tfrac18W_{mnij}t_{mn}^{cd}\lambda^{ij}_{cd}$$

$$+\tfrac18W_{abef}\lambda^{kl}_{ab}t_{kl}^{ef}+W_{mbej}V_{mbej}+\tfrac12W_{amef}\lambda^k_at_{km}^{ef}-\tfrac12W_{mnie}\lambda^i_dt_{mn}^{de}$$

$$+W_{mnef}\left(\tfrac14t_{mn}^{ef}+\tfrac1{16}t_{mn}^{cd}\lambda^{kl}_{cd}t_{kl}^{ef}+\tfrac12Z_{mnef}-\tfrac12y_{de}t_{mn}^{df}-\tfrac12x_{mk}t_{kn}^{ef}\right).\qquad(5)$$

The residuals are the derivatives of (5) with respect to $\lambda$, with rule (2) applied to $\lambda^{ij}_{ab}$:

$$R_i^a=F_{ai}+F_{me}t_{im}^{ae}+\tfrac12W_{amef}t_{im}^{ef}-\tfrac12W_{mnie}t_{mn}^{ae},$$

$$R_{ij}^{ab}=W_{abij}+P(ab)F_{be}t_{ij}^{ae}-P(ij)F_{mj}t_{im}^{ab}+\tfrac12W_{mnij}t_{mn}^{ab}+\tfrac12W_{abef}t_{ij}^{ef}+P(ij)P(ab)W_{mbej}t_{im}^{ae}$$

$$+W_{mnef}\left(\tfrac14t_{ij}^{ef}t_{mn}^{ab}+P(ij)\,t_{im}^{ae}t_{jn}^{bf}-\tfrac12P(ab)\,t_{ij}^{ae}t_{mn}^{bf}-\tfrac12P(ij)\,t_{im}^{ab}t_{jn}^{ef}\right).$$

## Derivatives with respect to the dressed integrals

Differentiating (5) with respect to $F$ gives

$$\tilde D_{ai}=\lambda^i_a,\quad \tilde D_{ia}=\lambda^m_et_{mi}^{ea},\quad \tilde D_{ab}=y_{ab},\quad \tilde D_{ij}=-x_{ij}.$$

For $W$, rule (2) multiplies a coefficient by 2 for each same-space pair in which it is already antisymmetric, applies $P$ for a same-space pair in which it is not, and leaves it alone for a mixed pair, since (5) contains only one order of that pair. Thus $\tfrac14\to1$ for $W_{abij}$, $\tfrac18\to\tfrac12$ for $W_{mnij}$ and $W_{abef}$, and $\tfrac12\to1$ for $W_{amef}$ and $W_{mnie}$:

$$\tilde\Gamma_{abij}=\lambda^{ij}_{ab},\quad \tilde\Gamma_{ijkl}=\tfrac12t_{ij}^{ef}\lambda^{kl}_{ef},\quad \tilde\Gamma_{abcd}=\tfrac12\lambda^{mn}_{ab}t_{mn}^{cd},\quad \tilde\Gamma_{iabj}=V_{iabj},$$

$$\tilde\Gamma_{aibc}=\lambda^m_at_{mi}^{bc},\quad \tilde\Gamma_{ijka}=-\lambda^k_et_{ij}^{ea},\quad \tilde\Gamma_{abci}=\tilde\Gamma_{iajk}=0 .$$

In the last line of (5), $\tfrac12P(mn)P(ef)Z=P(mn)Z$ by the symmetry of $Z$; the $y$ term is antisymmetric in $mn$ only and becomes $-P(ef)y_{de}t_{mn}^{df}$; the $x$ term becomes $-P(mn)x_{mk}t_{kn}^{ef}$. Renaming indices,

$$\tilde\Gamma_{ijab}=t_{ij}^{ab}+\tfrac14t_{ij}^{ef}\lambda^{mn}_{ef}t_{mn}^{ab}+P(ij)V_{ifan}t_{nj}^{fb}-P(ab)y_{ea}t_{ij}^{eb}-P(ij)x_{im}t_{mj}^{ab}.$$

Omitting these permutations leaves the energy unchanged if the prefactors are doubled, since $v$ is antisymmetric, but the array is then not a density, and a later contraction with integrals that are not antisymmetrised gives a wrong result.

## Chain rule to the bare integrals

At fixed amplitudes $\delta L=\delta E_0+\tilde D\cdot\delta F+\tfrac14\tilde\Gamma\cdot\delta W$. From (4), $\tilde D\cdot\delta F=g_{pq}(\delta f+\delta u)_{pq}$ with $g=X\tilde DY^T$, and $\tfrac14\tilde\Gamma\cdot\delta W=\tfrac14G\cdot\delta v$ with $G_{pqrs}=X_{pp'}X_{qq'}Y_{rr'}Y_{ss'}\tilde\Gamma_{p'q'r's'}$. The $\delta u$ term is $\delta v_{pqrs}\kappa_{pr}g_{qs}$, and rule (2) turns it into $\kappa_{pr}g_{qs}-\kappa_{ps}g_{qr}-\kappa_{qr}g_{ps}+\kappa_{qs}g_{pr}$. The term $\tfrac12\delta v_{pqrs}\kappa_{pr}\kappa_{qs}$ of $\delta E_0$ becomes $\kappa\wedge\kappa$. Hence

$$D=g+\kappa,\qquad \Gamma=G+\kappa\wedge g+g\wedge\kappa+\kappa\wedge\kappa.\qquad(6)$$

Equation (6) is already a complete algorithm. In words: an occupied creator index $i$ is either kept or replaced by $e$ with the factor $-t_i^e$; a virtual annihilator index $a$ is either kept or replaced by $m$ with the factor $+t_m^a$; virtual creators and occupied annihilators are never replaced; a $\kappa$ term needs an occupied creator and a virtual annihilator.

For the one-particle density this gives

$$D_{ai}=\lambda^i_a,\qquad D_{ij}=-x_{ij}-t_i^e\lambda^j_e,\qquad D_{ab}=y_{ab}+\lambda^m_at_m^b,$$

$$D_{ia}=t_i^a+g_{ia},\qquad g_{ia}=\lambda^m_et_{mi}^{ea}-x_{im}t_m^a-t_i^ey_{ea}-t_i^e\lambda^m_et_m^a,$$

the four terms of $g_{ia}$ coming from $\tilde D_{ia}$, $\tilde D_{im}$, $\tilde D_{ea}$ and $\tilde D_{em}$. Outside the $ia$ block $g=D$.

The Lagrangian (5) has been differentiated with respect to the dressed integrals, and equation (6) converts the results into the densities $D$ and $\Gamma$ for the bare integrals, with $D$ written out in full. It remains to write out the blocks of $\Gamma$, contract the densities with the integrals, and test them numerically.
